# Porosity of Anodized Silicon from Charge, Thickness and Dissolution Valence: test program

```python
"""Porosity of an anodically formed porous layer from charge.

Result under test:  P = Q / (n e N d)
  P  void volume / layer volume       Q  charge per area (C/cm^2)
  n  elementary charges per dissolved atom
  e  elementary charge                N  atoms per volume of compact crystal
  d  layer thickness = depth of the pore front
For a valence that varies in time, n is the charge-weighted harmonic mean.
Assumed: fixed outer surface and no chemical loss behind the front.
The crystal is a model with round parameters.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid

e = constants.e
atoms_per_nm3 = 50.0
atoms_per_cm3 = atoms_per_nm3 * 1e21
molar_mass = 30.0                                  # g/mol


def porosity_from_charge(charge, thickness_um, valence):
    return charge / (valence * e * atoms_per_cm3 * thickness_um * 1e-4)


def local_porosity(current_mA, speed_nm_s, valence):
    return current_mA * 1e-3 / (valence * e * atoms_per_cm3
                                * speed_nm_s * 1e-7)


# Two-step etch: all inputs
current = np.array([20.0, 60.0])                   # mA/cm^2
duration = np.array([100.0, 50.0])                 # s
speed = np.array([20.0, 40.0])                     # nm/s
four_charge_fraction = np.array([0.1, 0.4])        # fraction of atoms

valence = 2 + 2 * four_charge_fraction
step_charge = current * 1e-3 * duration            # C/cm^2
step_thickness = speed * duration * 1e-3           # micrometre
Q = step_charge.sum()
d = step_thickness.sum()
n_eff = Q / np.sum(step_charge / valence)
n_arithmetic = np.sum(step_charge * valence) / Q
P = porosity_from_charge(Q, d, n_eff)
P_local = local_porosity(current, speed, valence)
P_arithmetic = porosity_from_charge(Q, d, n_arithmetic)
P_two = porosity_from_charge(Q, d, 2.0)
compact_thickness = Q / (n_eff * e * atoms_per_cm3) * 1e4
density = atoms_per_cm3 * molar_mass / constants.N_A
faraday = constants.physical_constants["Faraday constant"][0]
P_molar = Q * molar_mass / (n_eff * faraday * density * d * 1e-4)

# Atomistic count: spend the delivered charge on randomly chosen atoms
rng = np.random.default_rng(12)
slab_nm = 10.0
column_area_nm2 = 20.0
sites = int(round(atoms_per_nm3 * slab_nm * column_area_nm2))
slab_porosity = []
slab_step = []
charges_delivered = 0.0
atoms_removed = 0
unspent = 0.0
for step in range(2):
    for _ in range(int(round(step_thickness[step] * 1000 / slab_nm))):
        crossing_time = slab_nm / speed[step]
        delivered = (current[step] * 1e-3 * 1e-14 * column_area_nm2
                     * crossing_time / e)
        budget = delivered + unspent
        cost = 2 + 2 * (rng.random(sites) < four_charge_fraction[step])
        spent = np.cumsum(cost)
        count = int(np.searchsorted(spent, budget, side="right"))
        assert 0 < count < sites
        occupied = np.ones(sites, dtype=bool)
        occupied[rng.permutation(sites)[:count]] = False
        unspent = budget - spent[count - 1]
        slab_porosity.append(1 - occupied.mean())
        slab_step.append(step)
        charges_delivered += delivered
        atoms_removed += np.count_nonzero(~occupied)
slab_porosity = np.array(slab_porosity)
slab_step = np.array(slab_step)
P_count = slab_porosity.mean()
P_count_local = np.array([slab_porosity[slab_step == s].mean()
                          for s in range(2)])
n_count = charges_delivered / atoms_removed

# Tolerances cover random sampling and whole-atom rounding
assert abs(P_count - P) < 1e-3
assert abs(P_count - P_molar) < 1e-3
assert np.all(np.abs(P_count_local - P_local) < 1.5e-3)
assert abs(n_count - n_eff) < 4e-3
assert abs(P_count - P_arithmetic) > 5e-3          # wrong average must fail
assert abs(P_count - compact_thickness / d) < 1e-3
assert P_two > P_count + 0.1

# Smoothly varying etch, averaged over uniformly spaced depths
time = np.linspace(0, 120, 20001)
wave = np.sin(2 * np.pi * time / 40)
j_t = 30 + 10 * wave
v_t = 30 + 5 * wave
n_t = 2.2 + 0.8 * time / time[-1]
depth = cumulative_trapezoid(v_t, time, initial=0) * 1e-3
profile = local_porosity(j_t, v_t, n_t)
assert profile.max() < 1
uniform_depth = np.linspace(0, depth[-1], 30001)
P_depth = trapezoid(np.interp(uniform_depth, depth, profile),
                    uniform_depth) / depth[-1]
n_smooth = trapezoid(j_t, time) / trapezoid(j_t / n_t, time)
Q_smooth = trapezoid(j_t, time) * 1e-3
P_smooth = porosity_from_charge(Q_smooth, depth[-1], n_smooth)
assert abs(P_depth - P_smooth) < 1e-6

# Chemical loss of wall material during the first step alone
rate = 5e-4                                        # 1/s
T = duration[0]
P0 = P_local[0]
kT = rate * T
P_chem = 1 - (1 - P0) * (1 - np.exp(-kT)) / kT
P_chem_linear = P0 + (1 - P0) * kT / 2
steps = 4000
solid = np.zeros(steps)
for i in range(steps):
    solid[:i] *= 1 - rate * T / steps
    solid[i] = 1 - P0
P_chem_stepped = 1 - solid.mean()
assert abs(P_chem_stepped - P_chem) < 2e-5         # first-order time step
assert abs((P_chem_linear - P0) / (P_chem_stepped - P0) - 1) < 0.03
n_apparent = valence[0] * P0 / P_chem
atoms_lost_per_cm2 = (atoms_per_cm3 * step_thickness[0] * 1e-4
                      * P_chem_stepped)
n_from_mass_loss = step_charge[0] / (e * atoms_lost_per_cm2)
assert abs(n_from_mass_loss - n_apparent) < 2e-4
assert n_from_mass_loss < valence[0]

print(f"Elementary charge: {e:.6e} C")
print(f"Model atom density: {atoms_per_nm3:.1f} nm^-3")
print(f"Model molar mass: {molar_mass:.1f} g/mol")
print(f"Model compact density: {density:.4f} g/cm^3")
for s in range(2):
    print(f"Step {s+1} current density: {current[s]:.1f} mA/cm^2")
    print(f"Step {s+1} duration: {duration[s]:.1f} s")
    print(f"Step {s+1} front speed: {speed[s]:.1f} nm/s")
    print(f"Step {s+1} four-charge atom fraction: "
          f"{four_charge_fraction[s]:.2f} (dimensionless)")
    print(f"Step {s+1} valence: {valence[s]:.2f} (dimensionless)")
    print(f"Step {s+1} charge per area: {step_charge[s]:.3f} C/cm^2")
    print(f"Step {s+1} thickness: {step_thickness[s]:.3f} micrometre")
    print(f"Step {s+1} local porosity, formula: {P_local[s]:.4f} (fraction)")
    print(f"Step {s+1} local porosity, atom count: "
          f"{P_count_local[s]:.4f} (fraction)")
print(f"Total charge per area: {Q:.3f} C/cm^2")
print(f"Total thickness: {d:.3f} micrometre")
print(f"Effective valence, harmonic: {n_eff:.4f} (dimensionless)")
print(f"Effective valence, atom count: {n_count:.4f} (dimensionless)")
print(f"Arithmetic mean valence: {n_arithmetic:.4f} (dimensionless)")
print(f"Equivalent compact thickness: {compact_thickness:.4f} micrometre")
print(f"Mean porosity, formula: {P:.4f} (fraction) = {100*P:.2f} percent")
print(f"Mean porosity, molar form: {P_molar:.4f} (fraction)")
print(f"Mean porosity, atom count: {P_count:.4f} (fraction)")
print(f"Porosity with arithmetic valence: {P_arithmetic:.4f} (fraction)")
print(f"Porosity if valence 2 is assumed: {P_two:.4f} (fraction)")
print(f"Smooth etch porosity, depth average: {P_depth:.6f} (fraction)")
print(f"Smooth etch porosity, charge formula: {P_smooth:.6f} (fraction)")
print(f"Chemical loss rate, step 1 alone: {rate:.4f} s^-1")
print(f"Rate times duration: {kT:.4f} (dimensionless)")
print(f"Porosity with chemical loss, formula: {P_chem:.5f} (fraction)")
print(f"Porosity with chemical loss, stepped: {P_chem_stepped:.5f} (fraction)")
print(f"Porosity with chemical loss, linear: {P_chem_linear:.5f} (fraction)")
print(f"Apparent valence from mass loss: {n_from_mass_loss:.4f} (dimensionless)")
print("success")
```

Printed output:

```
Elementary charge: 1.602177e-19 C
Model atom density: 50.0 nm^-3
Model molar mass: 30.0 g/mol
Model compact density: 2.4908 g/cm^3
Step 1 current density: 20.0 mA/cm^2
Step 1 duration: 100.0 s
Step 1 front speed: 20.0 nm/s
Step 1 four-charge atom fraction: 0.10 (dimensionless)
Step 1 valence: 2.20 (dimensionless)
Step 1 charge per area: 2.000 C/cm^2
Step 1 thickness: 2.000 micrometre
Step 1 local porosity, formula: 0.5674 (fraction)
Step 1 local porosity, atom count: 0.5673 (fraction)
Step 2 current density: 60.0 mA/cm^2
Step 2 duration: 50.0 s
Step 2 front speed: 40.0 nm/s
Step 2 four-charge atom fraction: 0.40 (dimensionless)
Step 2 valence: 2.80 (dimensionless)
Step 2 charge per area: 3.000 C/cm^2
Step 2 thickness: 2.000 micrometre
Step 2 local porosity, formula: 0.6687 (fraction)
Step 2 local porosity, atom count: 0.6688 (fraction)
Total charge per area: 5.000 C/cm^2
Total thickness: 4.000 micrometre
Effective valence, harmonic: 2.5246 (dimensionless)
Effective valence, atom count: 2.5246 (dimensionless)
Arithmetic mean valence: 2.5600 (dimensionless)
Equivalent compact thickness: 2.4723 micrometre
Mean porosity, formula: 0.6181 (fraction) = 61.81 percent
Mean porosity, molar form: 0.6181 (fraction)
Mean porosity, atom count: 0.6181 (fraction)
Porosity with arithmetic valence: 0.6095 (fraction)
Porosity if valence 2 is assumed: 0.7802 (fraction)
Smooth etch porosity, depth average: 0.486630 (fraction)
Smooth etch porosity, charge formula: 0.486630 (fraction)
Chemical loss rate, step 1 alone: 0.0005 s^-1
Rate times duration: 0.0500 (dimensionless)
Porosity with chemical loss, formula: 0.57805 (fraction)
Porosity with chemical loss, stepped: 0.57804 (fraction)
Porosity with chemical loss, linear: 0.57822 (fraction)
Apparent valence from mass loss: 2.1595 (dimensionless)
success
```
